# The f² Matrix: Fitting Thirteen Levels and the Purity of 3H4: a numerical check

```python
"""
Result under test: the 13 levels of an f^2 ion follow from small J blocks of
  H = E0 + sum_k F^k f_k(L) + zeta * sum_i l_i.s_i + alpha * L(L+1),
and the LS purity of the ground level is the squared 3H component of the
lowest J=4 eigenvector.
Symbols: F^k Slater integrals (k=2,4,6), zeta spin-orbit parameter,
alpha Trees parameter, E0 common shift; all energies in cm^-1.
The levels being fitted are synthetic: round parameters, rounded energies.
The J blocks are checked against all 91 two-electron determinants.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import least_squares
from scipy.special import lpmv, factorial
from sympy.physics.wigner import wigner_3j, wigner_6j

l = 3
half = sp.Rational(1, 2)
TERMS = {"3H": (5, 1), "3F": (3, 1), "3P": (1, 1), "1I": (6, 0),
         "1G": (4, 0), "1D": (2, 0), "1S": (0, 0)}
RANKS = (2, 4, 6)


# ---------- J blocks from recoupling algebra ----------
def coulomb_coefficient(k, L):
    return sp.nsimplify((-1)**L * (2*l + 1)**2 * wigner_3j(l, k, l, 0, 0, 0)**2
                        * wigner_6j(l, l, k, l, l, L))


def reduced_first_particle(j, A, B):
    """<(jj)A || j_1 || (jj)B> for the angular momentum of particle 1."""
    return ((-1)**int(2*j + B + 1) * sp.sqrt((2*A + 1)*(2*B + 1))
            * wigner_6j(j, A, j, B, j, 1) * sp.sqrt(j*(j + 1)*(2*j + 1)))


def spin_orbit_element(bra, ket, J):
    (L, S), (Lp, Sp) = bra, ket
    if abs(L - Lp) > 1:
        return 0.0
    value = (2 * (-1)**(Lp + S + J) * wigner_6j(J, S, L, 1, Lp, Sp)
             * reduced_first_particle(sp.Integer(l), L, Lp)
             * reduced_first_particle(half, S, Sp))
    return float(value)


coef = {t: [coulomb_coefficient(k, L) for k in RANKS]
        for t, (L, S) in TERMS.items()}
members, blocks = {}, {}
for J in range(7):
    names = [t for t, (L, S) in TERMS.items() if abs(L - S) <= J <= L + S]
    members[J] = names
    ops = [np.eye(len(names))]
    for n in range(3):
        ops.append(np.diag([float(coef[t][n]) for t in names]))
    ops.append(np.array([[spin_orbit_element(TERMS[a], TERMS[b], J)
                          for b in names] for a in names]))
    ops.append(np.diag([float(TERMS[t][0]*(TERMS[t][0] + 1)) for t in names]))
    blocks[J] = np.array(ops)
level_J = np.array([J for J in range(7) for _ in members[J]])
assert len(level_J) == 13


def solve_levels(parameters):
    """Energies, derivatives with respect to parameters, eigenvectors."""
    p = np.zeros(6)
    p[:len(parameters)] = parameters
    energies, slopes, vectors = [], [], {}
    for J in range(7):
        e, v = np.linalg.eigh(np.tensordot(p, blocks[J], axes=1))
        energies.extend(e)
        slopes.extend(np.einsum("ai,nab,bi->in", v, blocks[J], v))
        vectors[J] = v
    return np.array(energies), np.array(slopes)[:, :len(parameters)], vectors


# ---------- independent route: 91 antisymmetric two-electron states ----------
x_nodes, x_weights = np.polynomial.legendre.leggauss(24)


def theta_part(n, m):
    a = abs(m)
    norm = np.sqrt((2*n + 1)/(4*np.pi) * factorial(n - a)/factorial(n + a))
    return (-1.0)**(a if m < 0 else 0) * norm * lpmv(a, n, x_nodes)


def multipole_matrix(k, q):
    """<l m | C_kq | l m'> by quadrature over the polar angle."""
    out = np.zeros((7, 7))
    for i in range(7):
        for j in range(7):
            if i == j + q:
                f = theta_part(l, i - l)*theta_part(k, q)*theta_part(l, j - l)
                out[i, j] = (2*np.pi*np.sqrt(4*np.pi/(2*k + 1))
                             * np.sum(x_weights*f))
    return out


def ladder(j):
    m = np.arange(-j, j + 1)
    return np.diag(m), np.diag(np.sqrt(j*(j + 1) - m[:-1]*(m[:-1] + 1)), -1)


lz0, lp0 = ladder(3.0)
sz0, sp0 = ladder(0.5)
lz, lup = np.kron(lz0, np.eye(2)), np.kron(lp0, np.eye(2))
sz, sup = np.kron(np.eye(7), sz0), np.kron(np.eye(7), sp0)
one = np.eye(14)
pairs = [(i, j) for i in range(14) for j in range(i + 1, 14)]
antisym = np.zeros((196, len(pairs)))
for c, (i, j) in enumerate(pairs):
    antisym[14*i + j, c] = np.sqrt(0.5)
    antisym[14*j + i, c] = -np.sqrt(0.5)


def restrict(op):
    return antisym.T @ op @ antisym


def total(op):
    return restrict(np.kron(op, one) + np.kron(one, op))


def square(z, up):
    return z @ z + 0.5*(up @ up.T + up.T @ up)


Lz, Sz = total(lz), total(sz)
L2, S2 = square(Lz, total(lup)), square(Sz, total(sup))
spin_orbit_full = total(lz @ sz + 0.5*(lup @ sup.T + lup.T @ sup))
full_ops = [np.eye(91)]
for n, k in enumerate(RANKS):
    op = np.zeros((196, 196))
    for q in range(-k, k + 1):
        op += (-1.0)**q * np.kron(np.kron(multipole_matrix(k, q), np.eye(2)),
                                  np.kron(multipole_matrix(k, -q), np.eye(2)))
    full_ops.append(restrict(op))
    expected = np.sort(np.concatenate(
        [[float(coef[t][n])]*((2*L + 1)*(2*S + 1))
         for t, (L, S) in TERMS.items()]))
    assert np.allclose(np.linalg.eigvalsh(full_ops[-1]), expected, atol=1e-10)
full_ops += [spin_orbit_full, L2]

# Pure spin-orbit J=4 block must have the jj-coupling energies.
jj = [2*(-2.0), -2.0 + 1.5, 2*1.5]
so4 = blocks[4][4]
assert members[4] == ["3H", "3F", "1G"]
assert np.allclose(np.linalg.eigvalsh(so4), jj, atol=1e-10)
assert np.allclose([so4[0, 2]**2, so4[1, 2]**2], [10/3, 11/3], atol=1e-10)

# The Trees term is orthogonal to the Coulomb coefficients (weights 2L+1).
mean_L2 = sp.Rational(sum((2*L + 1)*L*(L + 1) for L in range(7)), 49)
for n in range(3):
    assert sp.simplify(sum((2*L + 1)*coef[t][n]*(L*(L + 1) - mean_L2)
                           for t, (L, S) in TERMS.items())) == 0

# ---------- synthetic reference levels and the two fits ----------
source = np.array([0.0, 70000.0, 50000.0, 35000.0, 750.0, 20.0])
rounding = 10.0
source_E, _, source_vec = solve_levels(source)
source[0] = -source_E.min()
exact_levels = source_E - source_E.min()
reference = rounding*np.round(exact_levels/rounding)
start = np.array([10000.0, 60000.0, 45000.0, 30000.0, 600.0, 0.0])


def fit(count):
    p = start[:count].copy()
    for _ in range(200):
        _, D, _ = solve_levels(p)
        new = np.linalg.lstsq(D, reference, rcond=None)[0]
        change = np.max(np.abs(new - p))
        p = new
        if change < 1e-7:
            break
    assert change < 1e-5
    check = least_squares(lambda y: solve_levels(y)[0] - reference,
                          start[:count], jac="3-point", x_scale="jac",
                          ftol=1e-12, xtol=1e-12, gtol=1e-12)
    assert np.allclose(check.x, p, rtol=0, atol=1.0)
    return p


def rms(v):
    return np.sqrt(np.mean(np.square(v)))


fit5, fit6 = fit(5), fit(6)
E5, _, vec5 = solve_levels(fit5)
E6, D6, vec6 = solve_levels(fit6)
rms5, rms6 = rms(E5 - reference), rms(E6 - reference)
bound = 0.5*rounding*np.sum(np.abs(np.linalg.pinv(D6)), axis=1)
assert np.all(np.abs(fit6 - source) <= 1.05*bound + 1e-6)
assert rms6 <= rms(exact_levels - reference) + 1e-6
assert rms5 > 5*rms6

# ---------- ground level: composition, purity and g factor ----------
ground = np.argmin(E6)
assert level_J[ground] == 4
weights = vec6[4][:, 0]**2
purity5, purity_source = vec5[4][0, 0]**2, source_vec[4][0, 0]**2
assert abs(weights[0] - purity_source) < 5e-4
assert abs(purity5 - purity_source) < 5e-3

H4 = np.tensordot(fit6, blocks[4], axes=1)
E_ground = E6[ground]
ratio_GH = (E_ground - H4[0, 0])/H4[0, 2]
ratio_FG = H4[1, 2]/(E_ground - H4[1, 1])
purity_closed = 1/(1 + ratio_GH**2*(1 + ratio_FG**2))
impurity_first = (H4[0, 2]/(H4[2, 2] - H4[0, 0]))**2
assert abs(impurity_first/(1 - weights[0]) - 1) < 0.25

full_H = sum(p*op for p, op in zip(fit6, full_ops))
full_E, full_v = np.linalg.eigh(full_H)
assert np.allclose(full_E, np.sort(np.repeat(E6, 2*level_J + 1)), atol=1e-5)
ls_values, ls_states = np.linalg.eigh(L2 + 100*S2)
triplet_H = ls_states[:, np.abs(ls_values - 230) < 1e-6]
assert triplet_H.shape[1] == 33
multiplet = full_v[:, :9]
purity_full = np.sum((triplet_H.T @ multiplet)**2)/9
assert abs(purity_full - weights[0]) < 1e-8
assert abs(purity_full - purity_closed) < 1e-8

gs = abs(constants.value("electron g factor"))
lande = np.array([1 + (gs - 1)*(20 - L*(L + 1) + S*(S + 1))/40
                  for L, S in (TERMS[t] for t in members[4])])
g_ground = weights @ lande
Jz = multiplet.T @ (Lz + Sz) @ multiplet
moment = multiplet.T @ (Lz + gs*Sz) @ multiplet
assert abs(np.trace(moment @ Jz)/np.trace(Jz @ Jz) - g_ground) < 1e-8

# ---------- output ----------
print("Synthetic f^2 reference set; energies in cm^-1")
print("Coulomb coefficients f_2, f_4, f_6 (dimensionless):")
for t in TERMS:
    print(f"  {t}: " + ", ".join(str(c) for c in coef[t]))
print(f"J=4 spin-orbit diagonal/zeta (3H,3F,1G): {np.round(np.diag(so4), 4)+0.0}")
print(f"J=4 couplings/zeta: |3H-1G| {abs(so4[0, 2]):.4f}, "
      f"|3F-1G| {abs(so4[1, 2]):.4f}")
print("Parameter (cm^-1): source, start, 5-par fit, 6-par fit, rounding bound")
for i, name in enumerate(["E0", "F2", "F4", "F6", "zeta", "alpha"]):
    five = f"{fit5[i]:.1f}" if i < 5 else "absent"
    print(f"  {name}: {source[i]:.2f}, {start[i]:.0f}, {five}, "
          f"{fit6[i]:.2f}, {bound[i]:.2f}")
print("Level: reference, 5-par fit, 6-par fit (cm^-1); leading LS weight (%)")
rows = []
for J in range(7):
    for i in range(len(members[J])):
        w = vec6[J][:, i]**2
        rows.append((members[J][int(np.argmax(w))] + str(J), 100*w.max()))
assert len({r[0] for r in rows}) == 13
for i in np.argsort(reference, kind="stable"):
    print(f"  {rows[i][0]}: {reference[i]:.0f}, {E5[i]:.1f}, {E6[i]:.1f}; "
          f"{rows[i][1]:.2f}")
print(f"rms misfit: 5-par {rms5:.2f} cm^-1, 6-par {rms6:.2f} cm^-1")
print("J=4 diagonal elements 3H, 3F, 1G (6-par fit, cm^-1): "
      + ", ".join(f"{v:.1f}" for v in np.diag(H4)))
print(f"J=4 coupling sizes (cm^-1): 3H-1G {abs(H4[0, 2]):.1f}, "
      f"3F-1G {abs(H4[1, 2]):.1f}")
print(f"Ground eigenvalue (6-par fit): {E_ground:.2f} cm^-1")
print(f"Amplitude ratios: |cG/cH| {abs(ratio_GH):.5f}, "
      f"|cF/cG| {abs(ratio_FG):.5f}")
print("Ground weights 3H, 3F, 1G (%): "
      + ", ".join(f"{100*w:.3f}" for w in weights))
print(f"3H purity from 91 determinants: {100*purity_full:.3f} %")
print(f"3H purity: 5-par fit {100*purity5:.3f} %, "
      f"source {100*purity_source:.3f} %")
print(f"Lowest-order impurity estimate: {100*impurity_first:.3f} %")
print(f"g_J: pure 3H4 {lande[0]:.5f}, mixed ground level {g_ground:.5f}")
gap = np.sort(E6)[1] - np.sort(E6)[0]
gap_eV = gap*100*constants.h*constants.c/constants.e
print(f"Gap to first excited level: {gap:.1f} cm^-1 = {gap_eV:.4f} eV")
print("done: every assertion held")
```

Printed output:

```
Synthetic f^2 reference set; energies in cm^-1
Coulomb coefficients f_2, f_4, f_6 (dimensionless):
  3H: -1/9, -17/363, -25/14157
  3F: -2/45, -1/33, -50/1287
  3P: 1/5, 1/33, -25/143
  1I: 1/9, 1/121, 25/184041
  1G: -2/15, 97/1089, 50/4719
  1D: 19/225, -1/11, 125/1287
  1S: 4/15, 2/11, 100/429
J=4 spin-orbit diagonal/zeta (3H,3F,1G): [-3.   1.5  0. ]
J=4 couplings/zeta: |3H-1G| 1.8257, |3F-1G| 1.9149
Parameter (cm^-1): source, start, 5-par fit, 6-par fit, rounding bound
  E0: 12075.02, 10000, 12430.9, 12073.88, 8.44
  F2: 70000.00, 60000, 69077.2, 70010.82, 44.87
  F4: 50000.00, 45000, 49167.0, 50006.93, 81.24
  F6: 35000.00, 30000, 35423.6, 34998.28, 38.59
  zeta: 750.00, 600, 760.3, 749.73, 2.31
  alpha: 20.00, 0, absent, 20.04, 0.35
Level: reference, 5-par fit, 6-par fit (cm^-1); leading LS weight (%)
  3H4: 0, -136.3, -0.5; 96.82
  3H5: 2120, 2010.3, 2117.5; 100.00
  3H6: 4320, 4238.0, 4316.4; 99.70
  3F2: 4550, 4694.1, 4553.2; 97.79
  3F3: 5950, 6114.5, 5952.8; 100.00
  3F4: 6370, 6465.8, 6368.7; 62.57
  1G4: 9290, 9390.5, 9292.2; 61.29
  1D2: 16750, 16995.5, 16749.9; 89.32
  3P0: 20520, 20530.9, 20517.7; 99.11
  3P1: 21140, 21163.1, 21138.0; 100.00
  1I6: 21160, 20570.5, 21162.7; 99.70
  3P2: 22370, 22442.8, 22372.3; 91.42
  1S0: 48240, 48300.3, 48239.2; 99.11
rms misfit: 5-par 200.33 cm^-1, 6-par 2.25 cm^-1
J=4 diagonal elements 3H, 3F, 1G (6-par fit, cm^-1): 243.1, 7452.3, 7964.9
J=4 coupling sizes (cm^-1): 3H-1G 1368.8, 3F-1G 1435.6
Ground eigenvalue (6-par fit): -0.53 cm^-1
Amplitude ratios: |cG/cH| 0.17802, |cF/cG| 0.19263
Ground weights 3H, 3F, 1G (%): 96.818, 0.114, 3.068
3H purity from 91 determinants: 96.818 %
3H purity: 5-par fit 96.856 %, source 96.816 %
Lowest-order impurity estimate: 3.142 %
g_J: pure 3H4 0.79954, mixed ground level 0.80620
Gap to first excited level: 2118.0 cm^-1 = 0.2626 eV
done: every assertion held
```
